# Emission and diffusion velocities in series at a charged grain boundary

Consider nondegenerate electrons crossing a plane grain boundary that separates two grains of bulk density \(n_0\). Trapped negative charge raises the band edge at the plane, which lies \(\phi_L\) above the left bulk band edge and \(\phi_R\) above the right one. For a fixed band profile and dilute electrons, the particle flux \(j\), counted positive from left to right, is linear in the densities supplied by the two grains. In equilibrium with the left grain alone the density at the top would be

\[
\nu_L=n_0e^{-\phi_L/kT},
\]

and with the right grain alone

\[
\nu_R=n_0e^{-\phi_R/kT}.
\]

The flux must vanish when the two grains are in equilibrium with each other, which means \(\nu_L=\nu_R\). Linearity then leaves

\[
j=v_{\rm eff}(\nu_L-\nu_R).
\]

The coefficient is a velocity. Thermal motion supplies the scale \(\sqrt{kT/m}\), and diffusion supplies \(D/\ell\), with \(\ell\) the thickness of the region near the top that limits the flow. Dimensions therefore permit \(\sqrt{kT/m}\) times a function of the ratios of these velocities, and reflection requires that function to be unchanged when the two sides are exchanged. The function itself follows from a transport model.

The model uses drift-diffusion up to each face of the plane and thermionic emission across it. The mass \(m\) is isotropic, and the mobility \(\mu\) is constant, with \(D=\mu kT/e\) and \(e>0\). Gaussian units are used in the algebra. A bias \(V>0\) lowers the right grain for electrons, so that \(\phi_R-\phi_L=eV\).

The band profile comes first. In a depleted layer the donors, of density \(N=n_0\), give a charge density \(eN\). The electron potential energy \(U\) is \(-e\) times the electrostatic potential, so Poisson's equation reads

\[
\frac{d^2U}{dx^2}=\frac{4\pi e^2N}{\epsilon}.
\]

Put the boundary at \(x=0\) and the left depletion edge at \(x=-w\). With \(U\) and its slope zero at that edge, two integrations give

\[
U=\frac{2\pi e^2N}{\epsilon}(x+w)^2 .
\]

Setting \(U(0)=\phi\) fixes the width and the slope \(F\) at the top:

\[
w=\sqrt{\frac{\epsilon\phi}{2\pi e^2N}},\qquad
F=\frac{4\pi e^2Nw}{\epsilon}=\frac{2\phi}{w}.
\]

The right side is the mirror image, with its own barrier and width. If the trapped charge stays fixed under bias, neutrality requires \(w_L+w_R=2w_0\), where the subscript zero marks zero bias. Since \(w\propto\sqrt\phi\),

\[
\sqrt{\phi_R}+\sqrt{\phi_L}=2\sqrt{\phi_0}.
\]

Dividing \(\phi_R-\phi_L=eV\) by this sum gives

\[
\sqrt{\phi_R}-\sqrt{\phi_L}=\frac{eV}{2\sqrt{\phi_0}}.
\]

Half the difference of the last two equations is \(\sqrt{\phi_L}\), hence

\[
\phi_L=\phi_0\left(1-\frac{eV}{4\phi_0}\right)^2,\qquad \phi_R=\phi_L+eV .
\]

This holds for \(V\ge0\) as long as \(\phi_L\) stays well above \(kT\), because the depletion approximation needs a depleted layer on each side. It fails before the formula's left barrier vanishes at \(eV=4\phi_0\).

Now take the flux on the left. Diffusion contributes \(-D\,dn/dx\). The force \(-dU/dx\) contributes a drift velocity \(-(\mu/e)dU/dx=-(D/kT)dU/dx\). Together,

\[
j=-D\left(\frac{dn}{dx}+\frac{n}{kT}\frac{dU}{dx}\right)
=-De^{-U/kT}\frac{d}{dx}\left(ne^{U/kT}\right).
\]

In steady state and without recombination \(j\) is constant. Multiply by \(e^{U/kT}\) and integrate from the depletion edge, where \(n=n_0\) and \(U=0\), to the left face, where \(n=n_L\) and \(U=\phi_L\):

\[
j\int_{-w_L}^{0}e^{U/kT}dx=D\left(n_0-n_Le^{\phi_L/kT}\right).
\]

Multiplication by \(e^{-\phi_L/kT}\) turns this into

\[
j=v_{dL}(\nu_L-n_L),\qquad
\frac1{v_{dL}}=\frac1D\int_{-w_L}^{0}e^{-(\phi_L-U)/kT}dx .
\]

On the right, \(U\) is measured from the right bulk band edge. The integration now runs from the right face, with density \(n_R\), to the edge, with density \(n_0\). The same steps give

\[
j\int_0^{w_R}e^{U/kT}dx=D\left(n_Re^{\phi_R/kT}-n_0\right),
\]

and so \(j=v_{dR}(n_R-\nu_R)\), with \(v_{dR}\) defined by the corresponding integral.

The plane is described by one-way fluxes. Half of a Maxwellian of density \(n\) moves toward the plane and carries

\[
n\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}dv
=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=nv_r,
\]

\[
v_r=\sqrt{\frac{kT}{2\pi m}} .
\]

The matching assumption is that each face emits such a flux toward the other, so that \(j=v_r(n_L-n_R)\). The three flux relations, solved for their density drops, are

\[
\nu_L-n_L=\frac{j}{v_{dL}},\qquad n_L-n_R=\frac{j}{v_r},\qquad n_R-\nu_R=\frac{j}{v_{dR}} .
\]

Their sum eliminates both unknown densities. Since \(\nu_R=\nu_Le^{-eV/kT}\), the magnitude of the electrical current density, \(J=ej\), is

\[
\boxed{J=en_0e^{-\phi_L/kT}\left(1-e^{-eV/kT}\right)v_{\rm eff},\quad
\frac1{v_{\rm eff}}=\frac1{v_{dL}}+\frac1{v_r}+\frac1{v_{dR}}}
\]

The combination is harmonic because the same flux passes three obstacles in turn, each taking its own share of the density difference. A grain boundary has two diffusion terms because it has two depletion layers. At a metal contact the metal directly behind the plane holds \(n_R=\nu_R\). The third drop is then absent, and the same matching assumption gives

\[
v_{\rm eff}=\frac{v_rv_d}{v_r+v_d}.
\]

The diffusion velocity has a closed form. Let \(u=(x+w)/w\) and \(b=\phi/kT\), so that \(U=\phi u^2\). With \(t=\sqrt b\,u\),

\[
\frac{D}{v_d}=w e^{-b}\int_0^1e^{bu^2}du
=\frac{w}{\sqrt b}\,{\cal D}(\sqrt b),\qquad
{\cal D}(y)=e^{-y^2}\int_0^ye^{t^2}dt .
\]

Here \({\cal D}\) is the Dawson function. For a high barrier the integral is dominated by the neighbourhood of the top. Put \(s=1-u\), so that \(1-u^2=2s-s^2\), and expand the small quadratic part:

\[
\frac{D}{v_d}\simeq w\int_0^\infty e^{-2bs}(1+bs^2)\,ds
=\frac{w}{2b}\left(1+\frac1{2b}\right).
\]

Because \(2Db/w=\mu F/e\), the leading result is the drift velocity in the field at the top,

\[
v_d\simeq\frac{\mu F/e}{1+1/(2b)} .
\]

The layer that controls diffusion is thus about \(kT/F\) thick, much thinner than \(w\) when \(b\) is large. To leading order

\[
\frac{v_d}{v_r}\simeq\frac{D/v_r}{kT/F}.
\]

The length \(D/v_r\) is of the order of the mean free path. If an electron falls through many \(kT\) over this length, it seldom returns to the top, and \(v_{\rm eff}\to v_r\). If it falls through much less than \(kT\), it recrosses many times, and at zero bias \(v_{\rm eff}\to v_d/2\).

For small bias, \(1-e^{-eV/kT}\simeq eV/kT\), and the other factors take their zero-bias values. The voltage across one boundary is then

\[
V=\frac{J\,kT\,e^{b_0}}{e^2n_0v_{\rm eff}},\qquad b_0=\frac{\phi_0}{kT}.
\]

In a row of grains of length \(l\), the neutral part of each grain adds \(J(l-2w_0)/(en_0\mu)\). Defining the film mobility by a total voltage \(Jl/(en_0\mu_{\rm film})\) per period and cancelling \(Jl/(en_0)\) gives

\[
\frac1{\mu_{\rm film}}=\frac{l-2w_0}{l\mu}+\frac1{\mu_b},\qquad
\mu_b=\frac{e\,l\,v_{\rm eff}}{kT}e^{-b_0}.
\]

For numbers, take rough parameters of a moderately doped polycrystalline ZnO film: \(m=0.3\) free-electron masses, \(\epsilon=8.5\), \(N=5\times10^{16}\ {\rm cm^{-3}}\), \(\phi_0=0.15\) eV, \(\mu=80\ {\rm cm^2/Vs}\), \(l=300\) nm and \(T=300\) K. Then \(kT=0.02585\) eV and \(b_0=5.80\). The depletion width is 53.1 nm per side, which leaves a neutral interior in each grain. The field at the top is

\[
\frac Fe=\frac{2(0.15\ {\rm V})}{53.1\ {\rm nm}}=0.0565\ {\rm MV/cm}.
\]

The drift estimate \(\mu F/e\) is \(4.52\times10^6\) cm/s, while the Dawson formula gives \(v_d=4.01\times10^6\) cm/s. The emission velocity is \(v_r=4.91\times10^6\) cm/s. Hence

\[
v_{\rm eff}=\frac{10^6\ {\rm cm/s}}{1/4.91+2/4.01}=1.42\times10^6\ {\rm cm/s}.
\]

In this model emission takes 29% of the boundary resistance, and the two diffusion layers take 71%. The boundary mobility is

\[
\mu_b=\frac{(3\times10^{-5}\ {\rm cm})(1.42\times10^6\ {\rm cm/s})}{0.02585\ {\rm V}}e^{-5.80}
\simeq5.0\ {\rm cm^2/Vs}.
\]

Emission alone would give 17 and diffusion alone 7.0 \({\rm cm^2/Vs}\). Including the grain interior lowers the harmonic result to \(\mu_{\rm film}=4.8\ {\rm cm^2/Vs}\). With barrier, depletion width and grain mobility held fixed, the film mobility is 1.8 at 250 K and 14 \({\rm cm^2/Vs}\) at 400 K. From 250 to 400 K the Boltzmann factor alone would give a 14-fold rise; the factor \(1/kT\) in \(\mu_b\) and, to a lesser extent, the grain interior reduce it to about 8-fold.

At 0.1 V per boundary the barriers become 0.104 and 0.204 eV. The left layer is thinner and its top field weaker, so \(v_{dL}\) falls to \(3.13\times10^6\) cm/s, while \(v_{dR}\) rises to \(4.87\times10^6\) cm/s. Their changes nearly compensate: \(v_{\rm eff}=1.37\times10^6\) cm/s, and \(J\simeq190\ {\rm A/cm^2}\). This value uses the depletion approximation and assumes that electrons descending the right slope keep the lattice temperature and the low-field mobility.

The matching assumption needs closer examination, because \(D/v_r=4.2\) nm is about equal to \(kT/F=4.6\) nm. Drift-diffusion is then marginal in the very layer that determines \(v_d\). There is also a difficulty when collisions are frequent. A distribution that carries a current is not an even Maxwellian: it has an additional part \(g(v)\), odd in \(v\), with \(\int vg\,dv=j\). Since \(vg\) is even, each half of the velocity range contributes \(j/2\). The flux reaching the plane from the left is therefore \(v_rn_L+j/2\), and that from the right is \(v_rn_R-j/2\). If the plane transmits every electron,

\[
j=\left(v_rn_L+\frac j2\right)-\left(v_rn_R-\frac j2\right)
=v_r(n_L-n_R)+j,
\]

so \(n_L=n_R\). A transparent plane in a strongly scattering medium causes no density jump, and the separate term \(1/v_r\) overstates its resistance. The harmonic law for such a plane is an interpolation: its leading behaviour is right in both limits, but it is not exact between them.

The error can be measured by following electrons near a symmetric cusp \(U=\phi-F|x|\). They move ballistically between random collisions with mean interval \(\tau\), and every collision draws a new velocity from the Maxwellian. This gives \(D=\tau kT/m\) and \(v_d=\tau F/m\). Let \(P\) be the probability that an electron starting at the top toward the right, with velocities weighted by their flux, finally descends on the right. Suppose that only the left grain supplies electrons. By time reversal, a fraction \(P\) of the equilibrium rightward crossings consists of electrons that came from the left. By reflection, the corresponding fraction of leftward crossings is \(1-P\). The net flux relative to the one-way equilibrium flux is therefore

\[
\kappa=P-(1-P)=2P-1,
\]

to be compared with the harmonic value \(\kappa_h=v_{\rm eff}/v_r=1/(1+2v_r/v_d)\). A Monte Carlo calculation with 160,000 electrons per case, each followed until it lay \(6kT\) below the top, gives the following values. The standard error of \(\kappa\) is at most 0.0025.

| \(v_d/v_r\) | \(\kappa\) | \(\kappa_h\) | \(\kappa/\kappa_h\) |
|---:|---:|---:|---:|
| 0.376 | 0.183 | 0.158 | 1.16 |
| 0.816 | 0.356 | 0.290 | 1.23 |
| 2.51 | 0.687 | 0.556 | 1.24 |
| 7.52 | 0.886 | 0.790 | 1.12 |
| 25.1 | 0.965 | 0.926 | 1.04 |

The second row has the example's velocity ratio. There the simulated flux is 23% above the harmonic one, for this collision law and a linear cusp. Diffusion alone would give \(v_d/2v_r=0.408\), which is 15% above the simulated value, so for a transparent plane the diffusion limit is here closer than the harmonic law. In the first row \(1/\kappa-2v_r/v_d=0.15\) with a statistical error of about 0.08, whereas the matching model requires 1; the same difference is 0.96 in the last row. This agrees with the disappearance of the separate emission term when scattering is strong. A boundary that reflects electrons is a different case, with a resistance of its own.

Quantum motion changes the emission term as well. Electrons just below the top can tunnel, and some just above it are reflected. For the cusp, let \(\delta\) be the depth of the electron energy below the top, \(E_q=(\hbar^2F^2/2m)^{1/3}\) and \(z=\delta/E_q\). With length measured in units of \(E_q/F\), the Schrödinger equation for \(y>0\) is \(\psi''=(z-y)\psi\). Its outgoing solution is \(h(z-y)\), where \(h={\rm Bi}+i{\rm Ai}\).

Even and odd solutions on the right have the form \(h^*+ah\). Vanishing slope at the plane gives \(a_e=-h^{*\prime}/h'\), and vanishing value gives \(a_o=-h^*/h\), all taken at \(z\). Half the difference of the two solutions has no incoming wave on the right, and its incoming wave on the left has unit amplitude. The transmission is therefore \(|a_e-a_o|^2/4\). With the Wronskian \({\rm Ai}\,{\rm Bi}'-{\rm Ai}'{\rm Bi}=1/\pi\),

\[
T(z)=\frac{1}{\pi^2({\rm Ai}^2+{\rm Bi}^2)({\rm Ai}'^2+{\rm Bi}'^2)} .
\]

In the example \(E_q=16\) meV and \(T(0)=0.75\). Averaging \(T\) over the Boltzmann distribution by numerical quadrature, from \(30kT\) above the top down to the bulk band edge, multiplies the emission current by 1.27. If this factor is applied to \(v_r\) alone, the 29% share of emission implies a rise of about 6% in the total current. That estimate is rough: it takes the emission share from the harmonic law, and it omits the diffusion avoided by electrons that tunnel below the top. It also assumes coherent motion. In the example \(\tau=m\mu/e=1.4\times10^{-14}\) s, so \(\hbar/\tau=48\) meV exceeds both \(kT\) and \(E_q\), and the free path \(\tau\sqrt{kT/m}=1.7\) nm is shorter than the tunnelling length \(E_q/F=2.8\) nm. For these parameters both the coherent transmission and the classical flights of the simulation indicate only the rough size of their corrections.

A real film departs further from the model through its random donors. Their mean spacing \(N^{-1/3}=27\) nm is half the depletion width, so the barrier varies along the plane. To estimate the spread, treat the neutral grains as grounded planes at \(\pm w\). The potential of a unit charge can be expanded in modes \(\cos p_nx\), with \(p_n=(n+\tfrac12)\pi/w\), and in wavevectors \(k\) along the plane. For a field point on the boundary, the coefficient is \(4\pi/[w(k^2+p_n^2)]\). Squaring and summing over independent donor positions gives

\[
\sigma^2=\frac{Ne^4}{\epsilon^2}\sum_{n=0}^{\infty}\int\frac{d^2k}{4\pi^2}\frac{16\pi^2}{w(k^2+p_n^2)^2}
=\frac{Ne^4}{\epsilon^2}\sum_{n=0}^{\infty}\frac{4\pi}{wp_n^2}.
\]

Since \(\sum p_n^{-2}=w^2/2\), and \(2\pi e^2Nw/\epsilon=\phi/w\),

\[
\sigma^2=\frac{2\pi Nwe^4}{\epsilon^2}=\frac{e^2\phi}{\epsilon w}.
\]

Here \(\sigma=22\) meV, close to \(kT\). If the heights are Gaussian, the patches conduct in parallel and \(v_{\rm eff}\) is the same in each, the mean Boltzmann factor rises by \(\exp[\sigma^2/2(kT)^2]=1.43\). This estimate is comparable in size with the kinetic error. The heights are not strictly Gaussian, because a donor close to the plane makes a deep, narrow dip; for independent donors with their potential smoothed over 1.5 to 5 nm the factor lies between about 1.5 and 1.35. The estimate still treats the trapped charge as a uniform sheet. In reality it consists of single electrons, \(2Nw=5.3\times10^{11}\ {\rm cm^{-2}}\) or one per 14 nm square, lying in the barrier plane itself. If they are placed independently at random, their contribution to the spread depends logarithmically on the short-distance smoothing and is about twice that of the donors, 49 to 37 meV for smoothing over 1.5 to 5 nm, which would raise the mean Boltzmann factor roughly threefold. Their mutual repulsion makes the real arrangement more even than this.

Two further corrections concern the bulk electrons. Those entering the depletion edge reduce the positive charge density to \(eN(1-e^{-U/kT})\). Multiplying Poisson's equation by \(dU/dx\) and integrating gives

\[
F^2=\frac{8\pi e^2N}{\epsilon}\left[\phi-kT(1-e^{-b})\right].
\]

At fixed barrier the top field is then 0.91 of its depletion value, which lowers \(v_d\) by roughly a tenth. If the trapped charge is given instead, it fixes \(F\), and the barrier lies nearly \(kT\) above the value found from the depletion approximation. The current is then much smaller, so it matters which of the two quantities is known. Degeneracy is weak: with \(N_c=2(mkT/2\pi\hbar^2)^{3/2}\), the ratio \(n_0/N_c\) is 0.012. The assumption \(n_0=N\) also requires fully ionised donors. For a hydrogenic level, about 56 meV deep with these parameters, the ionised fraction in the neutral grain is about 0.75 at 250 K, 0.85 at 300 K and 0.93 at 400 K, and the current density, which is proportional to \(n_0\), is lower accordingly.

These corrections overlap near the same barrier top, so their factors should not be multiplied into a precise prediction. For the chosen barrier and a uniform sheet of trapped charge, they can change the model mobility of about \(5\ {\rm cm^2/Vs}\) by some tens of per cent. Randomly placed trapped electrons can change it by more. The barrier is a more sensitive input: raising \(\phi_0\) by \(kT\) divides the Boltzmann factor by 2.7. In a film whose boundary traps fill or empty with bias or temperature, the fixed-charge relation must be replaced by a calculation of the trap occupation.
